# Ballistic acceleration and the Child–Langmuir law in a short InGaAs collector: limits and scaling

## Premises and conventions

I treat the collector of a heterojunction bipolar transistor as a planar layer $0<x<L$, with the base at $x=0$. The premises are a steady current, electrons in one valley, no dopants in the layer, and identical velocities for all electrons at a given $x$. Until I add scattering, the motion is collisionless.

The potential obeys $\phi(0)=0$ and $\phi(L)=V$. I write $F=d\phi/dx$, so $F>0$ pulls electrons towards the subcollector, and $J=env$ is the magnitude of the current density, with $e>0$. Energies $E$ are kinetic, measured from the band edge. The permittivity is $\varepsilon$ and the band-edge mass is $m$.

The model collector has a length of 50 nm and a potential drop of 0.5 V. For a material of the InGaAs kind I assume:

- mass $m$ = 0.04 electron masses and relative permittivity 14;
- nonparabolicity $\alpha$ = 1.2 eV⁻¹;
- injection energy $E_0$ = 0.02 eV, where I do not set it to zero;
- momentum relaxation time $\tau$ = 0.2 ps, where I allow scattering;
- satellite-valley spacing $\Delta$ = 0.55 eV.

Since $eV+E_0<\Delta$ here, no electron reaches the satellite-valley edge. All numbers below belong to this model.

## What dimensions alone give

For a parabolic band, injection at rest and $F(0)=0$, the equations contain $V$, $L$, $\varepsilon$ and the ratio $e/m$. These four have independent dimensions in kg, m, s and A. One product of their powers therefore has the dimension of $J$:

$$J=C_J\,\varepsilon\left(\frac{e}{m}\right)^{1/2}\frac{V^{3/2}}{L^2},\qquad T=C_T\,L\left(\frac{m}{eV}\right)^{1/2}$$

for the current and the transit time $T$. Halving $L$ at fixed $V$ multiplies $J$ by four and halves $T$. The constants need dynamics.

Every further parameter adds a dimensionless group. With $v_1=\sqrt{2eV/m}$ I use

$$u=\alpha eV,\qquad s=\sqrt{E_0/eV},\qquad \lambda=\frac{L}{v_1\tau},\qquad j=\frac{J}{J_{CL}},$$

where $J_{CL}$ is the reference current found next.

## The reference solution

Poisson's equation is $\varepsilon\,dF/dx=en=J/v$. Following one electron,

$$\frac{dF}{dt}=v\frac{dF}{dx}=\frac{J}{\varepsilon}.$$

The field it feels grows linearly in time, whatever the band. With $F(0)=0$ and $dp/dt=eF$, injection at rest gives

$$F=\frac{Jt}{\varepsilon},\qquad p=\frac{eJt^2}{2\varepsilon}.$$

For a parabolic band $v=p/m$, hence $x=eJt^3/(6m\varepsilon)$. Thus $v\propto x^{2/3}$ and, since $e\phi=mv^2/2$,

$$\phi=V\left(\frac{x}{L}\right)^{4/3}.$$

At the exit $v=v_1=eJT^2/(2m\varepsilon)$ and $L=v_1T/3$. Eliminating $T$,

$$T=\frac{3L}{v_1},\qquad J_{CL}=\frac{2m\varepsilon v_1^3}{9eL^2}=\frac49\,\varepsilon\sqrt{\frac{2e}{m}}\,\frac{V^{3/2}}{L^2}.$$

So $C_J=4\sqrt2/9$ and $C_T=3/\sqrt2$. In the model collector $v_1$ = 2.10 × 10⁶ m/s, $T$ = 71.5 fs and $J_{CL}$ = 2.31 × 10⁶ A/cm².

The density $n=J/(ev)$ falls towards the exit, where it is 6.88 × 10¹⁶ cm⁻³. A donor density $N$ would enter Poisson's equation as $n-N$, so "no dopants" means $N\ll n(L)$.

## Current imposed from the base: small and large $j$

In a transistor the emitter–base junction can set $J$ below $J_{CL}$. I keep the parabolic band and injection at rest, but let $F(0)=F_0\ge0$. Then

$$v_1=\frac em\left(F_0T+\frac{JT^2}{2\varepsilon}\right),\qquad L=\frac em\left(\frac{F_0T^2}{2}+\frac{JT^3}{6\varepsilon}\right).$$

I eliminate $F_0$ and define $\Theta=v_1T/L$:

$$j=\frac{27(\Theta-2)}{\Theta^3},\qquad \frac{F_0L}{V}=\frac{4(3-\Theta)}{\Theta^2}.$$

The condition $F_0\ge0$ requires $\Theta\le3$. Since $dj/d\Theta=54(3-\Theta)/\Theta^4$, the current rises up to $\Theta=3$, where $j=1$. Under these premises $J_{CL}$ is therefore the largest current.

**Small $j$.** The slope at $\Theta=2$ is $27/8$, so
$$\Theta=2+\frac{8j}{27}+\dots$$
The leading term is the transit time in a uniform field.

**$j$ near 1.** With $\Theta=3-\delta$ I find $j=1-\delta^2/3+\dots$, so
$$\Theta=3-\sqrt{3(1-j)}+\dots$$
The approach to the limit has a square-root singularity.

The two expansions cross at $j$ = 0.807. At an imposed current of 10⁶ A/cm² I have $j$ = 0.433, on the small side. The relation for $j$ then gives $\Theta$ = 2.16 and $T$ = 51.6 fs.

## Nonparabolicity: small and large $u$

The Kane band obeys $E(1+\alpha E)=p^2/2m$. Let $p_0=\sqrt{m/2\alpha}$ and $q=p/p_0$. Then $(1+2\alpha E)^2=1+q^2$, and

$$v=\frac{dE}{dp}=v_\infty\frac{q}{\sqrt{1+q^2}},\qquad v_\infty=\frac{1}{\sqrt{2m\alpha}}.$$

The velocity stays below $v_\infty$, which is 1.35 × 10⁶ m/s here. This is less than $v_1$, so the parabolic exit velocity violates the bound.

The law $p=eJt^2/2\varepsilon$ still holds for injection at rest with $F(0)=0$. I use $q$ instead of time in $L=\int v\,dt$:

$$L=\frac{v_\infty}{2}\sqrt{\frac{2\varepsilon p_0}{eJ}}\;G(q_L),\qquad G(q)=\int_0^q\frac{\sqrt z\,dz}{\sqrt{1+z^2}},\qquad q_L=2\sqrt{u(1+u)}.$$

Because $p_0v_\infty=1/(2\alpha)$,

$$J=\frac{\varepsilon v_\infty}{4\alpha eL^2}\,G(q_L)^2,\qquad T=\frac{2L\sqrt{q_L}}{v_\infty G(q_L)},\qquad j=\frac{9\,G(q_L)^2}{32\,u^{3/2}}.$$

**Small $u$.** Expanding the integrand gives $G=\tfrac23q^{3/2}(1-\tfrac{3}{14}q^2+\dots)$. The square carries $1-\tfrac37q^2$, with $q_L^2\approx4u$, while $q_L^3$ carries $1+\tfrac32u$. Together,

$$J=J_{CL}\left(1-\frac{3}{14}u+\dots\right),\qquad T=\frac{3L}{v_1}\left(1+\frac{5}{14}u+\dots\right).$$

**Large $u$.** Now $G=2\sqrt q-C+\dots$, where

$$C=\int_0^\infty\left(\frac{1}{\sqrt z}-\frac{\sqrt z}{\sqrt{1+z^2}}\right)dz=\int_0^\infty\frac{2\sqrt z\,dz}{(1+z^2)^{3/2}}=\frac{2\,\Gamma(3/4)^2}{\sqrt\pi}.$$

The second form follows by parts, and $C$ = 1.69. With $q_L\approx2u$,

$$J=\frac{2\varepsilon v_\infty V}{L^2}\left(1-\frac{C}{\sqrt{2u}}+\dots\right),\qquad T=\frac{L}{v_\infty}\left(1+\frac{C}{2\sqrt{2u}}+\dots\right).$$

The leading current is that of carriers moving at constant speed $v_\infty$. The exponent of $V$ has dropped from $3/2$ to 1, and $T$ no longer depends on $V$ to leading order. The correction decays as $u^{-1/2}$.

**Crossover.** The leading currents meet when $9/(4\sqrt u)=1$, or $u=81/16$. The integral gives 0.610 of their common value there. In the model this means a drop of 4.22 V. The electrons would then exit above $\Delta$, so this crossover lies outside the one-valley premise.

At the chosen drop $u$ = 0.600. The integral gives $j$ = 0.898, against 0.871 from the small-$u$ expansion, and $T$ = 84.9 fs.

## Injection energy: small and large $s$

I return to the parabolic band. Electrons now enter with $v_0=\sqrt{2E_0/m}$, and I ask for the current at which $F(0)=0$. I do not claim that this is the largest possible current when $v_0>0$.

Now $v=v_0+eJt^2/(2m\varepsilon)$. With exit velocity $v_f$, integration gives $L=(v_f+2v_0)T/3$, so

$$T=\frac{3L}{v_f+2v_0},\qquad J=\frac{2m\varepsilon}{9eL^2}(v_f-v_0)(v_f+2v_0)^2.$$

Energy conservation gives $v_f=v_1\sqrt{1+s^2}$, and $v_0=sv_1$. Hence

$$j=\left(\sqrt{1+s^2}-s\right)\left(\sqrt{1+s^2}+2s\right)^2.$$

**Small $s$.** The factors are $1-s$ and $1+4s$ to first order, so $j=1+3s+\dots$ The correction goes as $\sqrt{E_0}$: a small energy acts strongly because it removes the slow part of the path next to the base.

**Large $s$.** With $\sqrt{1+s^2}=s+1/(2s)-1/(8s^3)+\dots$,
$$j=\frac{9s}{2}\left(1+\frac{1}{12s^2}+\dots\right),$$
whose leading term is $J=2\varepsilon v_0V/L^2$, the constant-speed form again.

**Crossover.** The leading terms 1 and $9s/2$ meet at $s=2/9$, or $E_0/(eV)=4/81$. In the model this is an injection energy of 24.7 meV. At that point the full expression gives $j$ = 1.73.

The assumed $E_0$ gives $s$ = 0.200, just below the crossover, with $j$ = 1.65 and $T$ = 50.4 fs.

## Length against scattering: small and large $\lambda$

To locate the end of the ballistic regime I add a friction force $-mv/\tau$ with constant $\tau$. The band is parabolic, injection is at rest, and $F(0)=0$. Then $F=Jt/\varepsilon$ survives, and with $K=eJ/(m\varepsilon)$

$$\frac{dv}{dt}+\frac v\tau=Kt,\qquad v=K\tau\left[t-\tau\left(1-e^{-t/\tau}\right)\right].$$

The length is $\int v\,dt$ and the voltage is $\int Fv\,dt$. In terms of $\theta=T/\tau$,

$$L=K\tau^3a,\qquad a=\frac{\theta^2}{2}-\theta+1-e^{-\theta},$$

$$V=\frac meK^2\tau^4b,\qquad b=\frac{\theta^3}{3}-\frac{\theta^2}{2}+1-(1+\theta)e^{-\theta}.$$

Substitution into $\lambda$ and $j$ leaves a parametric curve:

$$\lambda=\frac{a}{\sqrt{2b}},\qquad j=\frac{9a^2}{4\sqrt2\,b^{3/2}}.$$

**Small $\lambda$.** Here $a=\tfrac{\theta^3}{6}(1-\tfrac\theta4+\dots)$ and $b=\tfrac{\theta^4}{8}(1-\tfrac{4\theta}{15}+\dots)$. The first-order terms in $j$ add up to $-\tfrac12\theta+\tfrac25\theta=-\tfrac1{10}\theta$. Since $\theta\approx3\lambda$,
$$j=1-\frac{3\lambda}{10}+\dots$$

**Large $\lambda$.** Now $a\approx\tfrac{\theta^2}{2}(1-\tfrac2\theta)$ and $b\approx\tfrac{\theta^3}{3}(1-\tfrac{3}{2\theta})$, so $\theta\approx8\lambda^2/3$ and
$$j=\frac{81}{64\lambda}\left(1-\frac{9}{8\lambda^2}+\dots\right).$$
With mobility $\mu=e\tau/m$ the leading term is the Mott–Gurney law $J=\tfrac98\varepsilon\mu V^2/L^3$.

**Crossover.** The leading terms meet at $\lambda=81/64$, that is, at $L=81v_1\tau/64$. This is 531 nm in the model, and the parametric curve gives $j$ = 0.653 there.

The chosen collector is shorter, with $\lambda$ = 0.119. I find $j$ = 0.964 and $T$ = 74.6 fs.

## The map of regimes

| Group | Small side | Large side | Crossover | Model collector |
|---|---|---|---|---|
| $u=\alpha eV$ | $j=1-3u/14$ | $J\propto V/L^2$ | $u=81/16$ | 0.600 |
| $s=\sqrt{E_0/eV}$ | $j=1+3s$ | $J\propto V/L^2$ | $s=2/9$ | 0.200 |
| $\lambda=L/(v_1\tau)$ | $j=1-3\lambda/10$ | $J\propto V^2/L^3$ | $\lambda=81/64$ | 0.119 |

Raising $V$ at fixed $L$ increases $u$ but lowers $s$ and $\lambda$. A higher voltage therefore weakens the effects of injection energy and scattering while it strengthens the band effect. Shortening $L$ changes $\lambda$ alone among these three groups.

Taken one at a time in the model collector, the injection energy changes the current most, and upwards. Nonparabolicity and scattering both lower it.

## Band and injection energy together

These two effects do not multiply, so I combine them without scattering. The momentum is $p=p_i+eJt^2/(2\varepsilon)$, with $q_i$ and $q_f$ the scaled momenta at energies $E_0$ and $E_0+eV$. The same change of variable gives

$$J=\frac{\varepsilon v_\infty}{4\alpha eL^2}\,G_i^2,\qquad G_i=\int_{q_i}^{q_f}\frac{z\,dz}{\sqrt{1+z^2}\,\sqrt{z-q_i}},\qquad T=\frac{2L\sqrt{q_f-q_i}}{v_\infty G_i}.$$

For $q_i=0$ this is the earlier Kane result. In the model collector $j$ = 1.43, below the product 1.48 of the separate factors. The field at the base edge vanishes at

$J$ = 3.30 × 10⁶ A/cm², with a transit time of 62.7 fs.